# Electrode Potential from the Work Function of a Solvated Slab: a numerical check

```python
"""
Result under test: a solvated slab with work function W (Fermi level to the
vacuum just outside the solvent) has the potential U = W/e - U_abs versus the
standard hydrogen electrode, U_abs being that electrode's absolute potential.

Symbols: phi = electrostatic potential (V); mu = chemical potential of the
electrons relative to the metal's inner potential (eV); Fermi level = mu - e*phi;
chi = phi(solution) - phi(vacuum just outside it) (V).
Energies in eV and potentials in V have equal numbers for one electron charge.

Independent road: Poisson's equation is solved for a closed cell
metal M | solution | metal R | wire of metal M, without any vacuum, and the
voltage between the two like terminals is compared with the difference of
work functions found from separate half-cells that end in vacuum.
"""
import numpy as np
from scipy.constants import epsilon_0, angstrom
from scipy.linalg import solve_banded
from scipy.optimize import brentq

LENGTH = 40.0        # angstrom
POINTS = 2001
SEPARATION = 1.0     # distance between the two charge sheets of a layer, angstrom
WIDTH = 0.2          # Gaussian width of each sheet, angstrom
CENTRES = (10.0, 20.0, 30.0)
PLATEAUS = (5.0, 15.0, 25.0, 35.0)
grid = np.linspace(0.0, LENGTH, POINTS)
spacing = grid[1] - grid[0]


def sheet(position):
    """Normalized Gaussian profile in 1/m."""
    shape = np.exp(-0.5 * ((grid - position) / WIDTH) ** 2)
    return shape / (WIDTH * np.sqrt(2 * np.pi) * angstrom)


def plateau_potentials(layer_charges):
    """Solve Poisson's equation; each layer has -charge left, +charge right (C/m^2)."""
    density = np.zeros(POINTS)
    for centre, charge in zip(CENTRES, layer_charges):
        density += charge * (sheet(centre + SEPARATION / 2)
                             - sheet(centre - SEPARATION / 2))
    rhs = -density[1:] * (spacing * angstrom) ** 2 / epsilon_0
    rhs[-1] = 0.0                       # no field at the right end
    bands = np.ones((3, POINTS - 1))
    bands[1] = -2.0
    bands[1, -1] = -1.0
    phi = np.concatenate(([0.0], solve_banded((1, 1), bands, rhs)))
    return np.interp(PLATEAUS, grid, phi)


def charge_for_step(step):
    """Layer charge (C/m^2) intended to raise the potential by step (V)."""
    return epsilon_0 * step / (SEPARATION * angstrom)


def half_cell(mu, metal_minus_solution, chi):
    """Electron removal energies to vacuum and to the solution level (eV)."""
    phi = plateau_potentials([charge_for_step(-metal_minus_solution),
                              charge_for_step(-chi), 0.0])
    fermi = mu - phi[0]
    return -phi[2] - fermi, -phi[1] - fermi


def closed_cell(mu_m, jump_m, mu_r, jump_r):
    """Voltage between like terminals, contact charge and plateau potentials."""
    def profile(contact_charge):
        return plateau_potentials([charge_for_step(-jump_m),
                                   charge_for_step(jump_r), contact_charge])

    def level_mismatch(contact_charge):
        phi = profile(contact_charge)
        return (mu_r - phi[2]) - (mu_m - phi[3])

    contact_charge = brentq(level_mismatch, -0.6, 0.6)
    phi = profile(contact_charge)
    return phi[0] - phi[3], contact_charge, phi


# Inputs of the exercise and round parameters of the model cell
work_function = 4.80
absolute_reference = 4.44
mu_m, jump_m = -2.00, 2.65
mu_r, jump_r = -3.00, 1.29
chi = 0.15
tol = 1e-6           # V or eV, well above rounding error of the linear solver

potential_she = work_function - absolute_reference

# The model half-cells must reproduce the two stated levels
w_m, inner_m = half_cell(mu_m, jump_m, chi)
w_r, inner_r = half_cell(mu_r, jump_r, chi)
assert abs(w_m - work_function) < tol
assert abs(w_r - absolute_reference) < tol

# Voltage of the closed cell against the conversion formula
voltage, contact_charge, phi = closed_cell(mu_m, jump_m, mu_r, jump_r)
assert abs(voltage - potential_she) < tol
fermi_m = mu_m - phi[0]
fermi_r = mu_r - phi[2]
assert abs((fermi_m - fermi_r) + potential_she) < tol

# The same relation for arbitrary metals, interfaces and solvent surfaces
rng = np.random.default_rng(7)
largest_difference = 0.0
for _ in range(20):
    a_mu, b_mu = rng.uniform(-4.0, -1.0, 2)
    a_jump, b_jump = rng.uniform(0.5, 3.0, 2)
    some_chi = rng.uniform(-0.5, 0.5)
    from_levels = (half_cell(a_mu, a_jump, some_chi)[0]
                   - half_cell(b_mu, b_jump, some_chi)[0])
    from_cell = closed_cell(a_mu, a_jump, b_mu, b_jump)[0]
    largest_difference = max(largest_difference, abs(from_levels - from_cell))
assert largest_difference < tol

# Another reference metal with the same work function gives the same voltage
other_mu_r = -2.50
other_jump_r = absolute_reference + other_mu_r - chi
other_voltage, _, other_phi = closed_cell(mu_m, jump_m, other_mu_r, other_jump_r)
assert abs(other_voltage - voltage) < tol
assert abs((other_phi[3] - other_phi[2]) - (phi[3] - phi[2])) > 0.1

# Mixing the inner solution level with the vacuum-scale reference is wrong by -chi
mixed_result = inner_m - absolute_reference
matched_result = inner_m - inner_r
assert abs((mixed_result - voltage) + chi) < tol
assert abs(matched_result - voltage) < tol

print("CONVERSION")
print(f"Work function of solvated slab: {work_function:.2f} eV")
print(f"Absolute potential of hydrogen reference: {absolute_reference:.2f} V")
print(f"Potential versus standard hydrogen: {potential_she:+.2f} V")
print(f"The same potential: {1000 * potential_she:+.0f} mV")
print("MODEL INPUTS")
print(f"mu of slab metal M: {mu_m:.2f} eV")
print(f"phi_M - phi_S: {jump_m:.2f} V")
print(f"mu of reference metal R: {mu_r:.2f} eV")
print(f"phi_R - phi_S: {jump_r:.2f} V")
print(f"Solvent surface potential chi: {chi:.2f} V")
print("HALF-CELLS ENDING IN VACUUM")
print(f"Work function of M from Poisson profile: {w_m:.4f} eV")
print(f"Work function of R from Poisson profile: {w_r:.4f} eV")
print("CLOSED CELL WITHOUT VACUUM (phi_M = 0)")
print(f"phi in solution: {phi[1]:.4f} V")
print(f"phi in R: {phi[2]:.4f} V")
print(f"phi in wire M': {phi[3]:.4f} V")
print(f"Contact step phi_M' - phi_R: {phi[3] - phi[2]:.4f} V")
print(f"Contact layer charge: {contact_charge:.4f} C/m^2")
print(f"Voltage phi_M - phi_M': {voltage:.4f} V")
print(f"Fermi level of M minus that of R: {fermi_m - fermi_r:.4f} eV")
print(f"Largest mismatch, 20 random cells: {largest_difference:.1e} V")
print("OTHER REFERENCE METAL, SAME WORK FUNCTION")
print(f"mu of other reference metal: {other_mu_r:.2f} eV")
print(f"Its phi_R - phi_S: {other_jump_r:.2f} V")
print(f"Its contact step phi_M' - phi_R: {other_phi[3] - other_phi[2]:.4f} V")
print(f"Voltage with it: {other_voltage:.4f} V")
print("ENERGY ZERO IN THE BULK SOLUTION")
print(f"Removal energy of M to solution level: {inner_m:.4f} eV")
print(f"Removal energy of R to solution level: {inner_r:.4f} eV")
print(f"Wrong result with vacuum-scale reference: {mixed_result:.4f} V")
print(f"Error of that result: {mixed_result - voltage:.4f} V")
print(f"Result with matching reference: {matched_result:.4f} V")
print("finished without a failed check")
```

Running it gives:

```
CONVERSION
Work function of solvated slab: 4.80 eV
Absolute potential of hydrogen reference: 4.44 V
Potential versus standard hydrogen: +0.36 V
The same potential: +360 mV
MODEL INPUTS
mu of slab metal M: -2.00 eV
phi_M - phi_S: 2.65 V
mu of reference metal R: -3.00 eV
phi_R - phi_S: 1.29 V
Solvent surface potential chi: 0.15 V
HALF-CELLS ENDING IN VACUUM
Work function of M from Poisson profile: 4.8000 eV
Work function of R from Poisson profile: 4.4400 eV
CLOSED CELL WITHOUT VACUUM (phi_M = 0)
phi in solution: -2.6500 V
phi in R: -1.3600 V
phi in wire M': -0.3600 V
Contact step phi_M' - phi_R: 1.0000 V
Contact layer charge: 0.0885 C/m^2
Voltage phi_M - phi_M': 0.3600 V
Fermi level of M minus that of R: -0.3600 eV
Largest mismatch, 20 random cells: 4.3e-12 V
OTHER REFERENCE METAL, SAME WORK FUNCTION
mu of other reference metal: -2.50 eV
Its phi_R - phi_S: 1.79 V
Its contact step phi_M' - phi_R: 0.5000 V
Voltage with it: 0.3600 V
ENERGY ZERO IN THE BULK SOLUTION
Removal energy of M to solution level: 4.6500 eV
Removal energy of R to solution level: 4.2900 eV
Wrong result with vacuum-scale reference: 0.2100 V
Error of that result: -0.1500 V
Result with matching reference: 0.3600 V
finished without a failed check
```
